# Abramov's kinetic energy density and Espinosa's hydrogen-bond estimate: accuracy and scaling: verification in Python

```python
"""Test of Abramov's kinetic energy density and of Espinosa's energy estimate.

Abramov:  G_A = cF rho^(5/3) + |grad rho|^2/(72 rho) + lap/6   (atomic units)
Espinosa: binding energy D ~ -V/2 * bohr^3, with V = lap/4 - 2 G
rho: electron density, lap: its Laplacian, G: positive kinetic energy density
from the one-particle density matrix, V: virial field, BCP: bond critical point.
Claims tested: the expansion coefficients follow from the Fermi gas; G_A is
close at ordinary hydrogen bonds, but fails for one-orbital bonds and has the
wrong long-distance limit; the estimate fails for stretched, compressed,
repulsive and covalent contacts.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from pyscf import gto, scf, mp, fci, lib

lib.num_threads(1)
HARTREE = constants.physical_constants["Hartree energy in eV"][0]
BOHR = constants.physical_constants["Bohr radius"][0] * 1e10
DENSITY = 1 / BOHR**3
LAPLACIAN = 1 / BOHR**5
ENERGY_DENSITY = HARTREE / BOHR**3
CF = 0.3 * (3 * np.pi**2) ** (2 / 3)


def abramov(rho, lap, grad2=0.0):
    return CF * rho ** (5 / 3) + grad2 / (72 * rho) + lap / 6


def virial(kinetic, lap):
    return lap / 4 - 2 * kinetic


# ---- Fermi gas with kF = 1 in a weak periodic potential of wave number q ----
def fermi_gas_coefficients(q):
    def log_term(k):
        return np.log(abs((k + q / 2) / (k - q / 2)))

    def moment(n):
        def f(k):
            return k**n * log_term(k)
        low = quad(f, 0, q / 2, epsabs=1e-13, limit=200)[0]
        return low + quad(f, q / 2, 1, epsabs=1e-13, limit=200)[0]

    inv_d = 2 * np.pi / q * moment(1)
    k2_d = 2 * np.pi / q * moment(3)
    sphere = 4 * np.pi / 3
    ratio = 0.5 * (k2_d - q**2 / 2 * inv_d + sphere) / inv_d
    chi = -4 * inv_d / (2 * np.pi) ** 3
    rho0 = 1 / (3 * np.pi**2)
    lap_coeff = -(ratio - 0.5) / q**2
    grad_coeff = (-1 / chi - np.pi**2) * rho0 / (2 * q**2)
    return lap_coeff, grad_coeff


lap_coeff, grad_coeff = fermi_gas_coefficients(0.1)
assert abs(lap_coeff - 1 / 6) < 1e-3      # next order is O(q^2)
assert abs(grad_coeff - 1 / 72) < 2e-4
print(f"1 hartree = {HARTREE:.4f} eV; 1 bohr = {BOHR:.5f} A")
print(f"1 a.u. energy density = {ENERGY_DENSITY:.2f} eV/A^3")
print(f"Espinosa factor bohr^3/2 = {BOHR**3 / 2:.5f} A^3")
print(f"cF = {CF:.4f} (a.u.)")
print(f"Fermi gas, q = 0.1 kF: Laplacian coeff. {lap_coeff:.5f}"
      f" (1/6 = {1/6:.5f})")
print(f"  gradient coeff. {grad_coeff:.6f} (1/72 = {1/72:.6f})")


# ---- Two closed shells: Slater 1s orbitals, exponent 1, distance x ----
def closed_shell_contact(x):
    def integrand(t):
        xi = 1 + t / x
        return np.exp(-t) * (2 * xi**2 - 2 / 3)
    overlap = x**2 / 4 * np.exp(-x) * quad(integrand, 0, np.inf)[0]

    def orbitals(p):
        a = np.exp(-np.linalg.norm(p + [x / 2, 0, 0])) / np.sqrt(np.pi)
        b = np.exp(-np.linalg.norm(p - [x / 2, 0, 0])) / np.sqrt(np.pi)
        return np.array([(a + b) / np.sqrt(2 + 2 * overlap),
                         (a - b) / np.sqrt(2 - 2 * overlap)])

    h = 1e-3
    rho = 2 * np.sum(orbitals(np.zeros(3)) ** 2)
    lap = kinetic = 0.0
    for e in np.eye(3) * h:
        plus, minus = orbitals(e), orbitals(-e)
        lap += (2 * np.sum(plus**2 + minus**2) - 2 * rho) / h**2
        kinetic += np.sum(((plus - minus) / (2 * h)) ** 2)
    return overlap, rho, lap, kinetic


print("Closed-shell model: kappa*R, overlap, G_A/G, V_A/V (no units)")
for x in (4.0, 6.0, 8.0, 12.0, 20.0, 40.0):
    s, rho, lap, kin = closed_shell_contact(x)
    s_closed = np.exp(-x) * (1 + x + x**2 / 3)
    assert abs(s / s_closed - 1) < 1e-7
    assert abs(kin / (0.5 * rho * (1 + s) / (1 - s)) - 1) < 1e-5
    g_ratio = abramov(rho, lap) / kin
    v_ratio = virial(abramov(rho, lap), lap) / virial(kin, lap)
    print(f"  {x:5.1f} {s:10.3e} {g_ratio:7.3f} {v_ratio:7.3f}")
    if x == 40.0:
        limit = 4 / 3 * (1 - 2 / x) + 2 * CF * rho ** (2 / 3)
        assert abs(g_ratio - limit) < 1e-4
        assert abs(virial(kin, lap) / rho + 2 / x) < 1e-4


# ---- Molecular densities and their bond critical points ----
def build(atoms, basis, charge=0, spin=0):
    scaled = [(name, np.array(pos, float) / BOHR) for name, pos in atoms]
    return gto.M(atom=scaled, unit="Bohr", basis=basis, charge=charge,
                 spin=spin, verbose=0)


def run_scf(mol, eri=None):
    mf = scf.RHF(mol) if mol.spin == 0 else scf.UHF(mol)
    if eri is not None:
        mf._eri = eri
    mf.conv_tol = 1e-10
    mf.max_cycle = 100
    mf.kernel()
    assert mf.converged
    return mf


def mp2_energy(mf):
    solver = mp.MP2(mf)
    solver.kernel(with_t2=False)
    return solver.e_tot


def density_fields(mol, dm, point):
    ao = mol.eval_gto("GTOval_sph_deriv2", np.array([point]))[:, 0, :]
    val, first = ao[0], ao[1:4]
    second = ao[[4, 5, 6, 5, 7, 8, 6, 8, 9]].reshape(3, 3, -1)
    rho = val @ dm @ val
    grad = 2 * first @ dm @ val
    pair = first @ dm @ first.T
    hess = 2 * (second @ (dm @ val) + pair)
    return rho, grad, hess, 0.5 * np.trace(pair)


def bond_point(mol, dm, i, j):
    """Start at the density minimum on the line i-j, then Newton steps."""
    start, end = mol.atom_coord(i), mol.atom_coord(j)
    line = start + np.linspace(0.03, 0.97, 189)[:, None] * (end - start)
    ao = mol.eval_gto("GTOval_sph", line)
    point = line[np.argmin(np.einsum("pi,ij,pj->p", ao, dm, ao))]
    for _ in range(60):
        rho, grad, hess, kin = density_fields(mol, dm, point)
        step = -np.linalg.solve(hess, grad)
        size = np.linalg.norm(step)
        point = point + step * min(1.0, 0.2 / max(size, 1e-15))
        if size < 1e-10:
            break
    rho, grad, hess, kin = density_fields(mol, dm, point)
    assert np.linalg.norm(grad) < 1e-8 * max(1.0, rho)
    assert np.sum(np.linalg.eigvalsh(hess) < 0) == 2
    return point, rho, np.trace(hess), kin


def print_fields(name, rho, lap, kin):
    print(f"  {name:14s} {rho*DENSITY:8.4f} {lap*LAPLACIAN:9.3f}"
          f" {kin*ENERGY_DENSITY:9.3f}"
          f" {abramov(rho, lap)*ENERGY_DENSITY:9.3f}")


print("BCP: rho (1/A^3), lap (1/A^5), G and G_A (eV/A^3)")
bond_errors = {}
for a, b, length in (("H", "H", 0.75), ("N", "N", 1.10), ("C", "O", 1.15),
                     ("F", "F", 1.40), ("Li", "F", 1.55)):
    mol = build([(a, (0, 0, 0)), (b, (length, 0, 0))], "def2-tzvp")
    mf = run_scf(mol)
    _, rho, lap, kin = bond_point(mol, mf.make_rdm1(), 0, 1)
    print_fields(f"{a}-{b} {length:.2f} A", rho, lap, kin)
    if a == "H":
        assert abs(kin) < 1e-10 and abramov(rho, lap) > 0.05
        solver = fci.FCI(mf)
        _, vector = solver.kernel()
        rdm = solver.make_rdm1(vector, mf.mo_coeff.shape[1], mol.nelec)
        dm_ci = mf.mo_coeff @ rdm @ mf.mo_coeff.T
        _, rho, lap, kin = bond_point(mol, dm_ci, 0, 1)
        print_fields("H-H full CI", rho, lap, kin)
        assert 0 < kin < 0.5 * abramov(rho, lap)
    else:
        bond_errors[a + b] = abs(abramov(rho, lap) / kin - 1)
    if a == "N":
        atom = run_scf(build([("N", (0, 0, 0))], "def2-tzvp", spin=3))
        n2_binding = 2 * mp2_energy(atom) - mp2_energy(mf)
        n2_estimate = -virial(kin, lap) / 2


# ---- Complexes: fragment A is the donor, fragment B the acceptor ----
def polar(r, degrees):
    t = np.radians(degrees)
    return np.array([r * np.cos(t), 0.0, r * np.sin(t)])


HF_DONOR = [("F", (0, 0, 0)), ("H", (0.92, 0, 0))]
WATER_DONOR = [("O", (0, 0, 0)), ("H", (0.96, 0, 0)),
               ("H", polar(0.96, 104.5))]


def hf_acceptor(distance):
    origin = np.array([distance, 0, 0])
    return [("F", origin), ("H", origin + polar(0.92, -65))]


def water_acceptor(distance):
    origin = np.array([distance, 0, 0])
    half = np.radians(104.5 / 2)
    axis = polar(0.96 * np.cos(half), -55)
    side = np.array([0, 0.96 * np.sin(half), 0])
    return [("O", origin), ("H", origin + axis + side),
            ("H", origin + axis - side)]


def ammonia_acceptor(distance):
    origin = np.array([distance, 0, 0])
    tilt = np.radians(68)
    atoms = [("N", origin)]
    for turn in np.radians([0, 120, 240]):
        atoms.append(("H", origin + 1.01 * np.array(
            [np.cos(tilt), np.sin(tilt) * np.cos(turn),
             np.sin(tilt) * np.sin(turn)])))
    return atoms


def ghosts(atoms):
    return [("ghost-" + name, pos) for name, pos in atoms]


def study_complex(donor, acceptor, contact, charge_b=0):
    basis = "aug-cc-pvdz"
    whole = build(donor + acceptor, basis, charge_b)
    eri = whole.intor("int2e", aosym="s8")    # same basis for all three runs
    mf = run_scf(whole, eri)
    part_a = run_scf(build(donor + ghosts(acceptor), basis), eri)
    part_b = run_scf(build(ghosts(donor) + acceptor, basis, charge_b), eri)
    binding = mp2_energy(part_a) + mp2_energy(part_b) - mp2_energy(mf)
    dm = mf.make_rdm1()
    point, rho, lap, kin = bond_point(whole, dm, contact, len(donor))
    return dict(mol=whole, dm=dm, point=point, rho=rho, lap=lap, kin=kin,
                binding=binding, orbital=-virial(kin, lap) / 2,
                abramov=-virial(abramov(rho, lap), lap) / 2)


results = {}
scan = (2.00, 2.50, 2.75, 3.50, 5.00)
for distance in scan:
    results[f"(HF)2 {distance:.2f}"] = study_complex(
        HF_DONOR, hf_acceptor(distance), 1)
results["(H2O)2 2.90"] = study_complex(WATER_DONOR, water_acceptor(2.90), 1)
results["H3N..HF 2.65"] = study_complex(HF_DONOR, ammonia_acceptor(2.65), 1)
results["Cl-..H2O 3.15"] = study_complex(
    WATER_DONOR, [("Cl", (3.15, 0, 0))], 1, charge_b=-1)
results["HF..FH 2.60"] = study_complex(
    [("F", (0, 0, 0)), ("H", (-0.92, 0, 0))],
    [("F", (2.60, 0, 0)), ("H", (3.52, 0, 0))], 0)

print("Complexes, heavy-atom distance in A; columns as above")
for name, r in results.items():
    print_fields(name, r["rho"], r["lap"], r["kin"])
print("Estimates -V/2 (orbital), -V_A/2 (Abramov), MP2 binding D (eV)")
for name, r in results.items():
    print(f"  {name:14s} {r['orbital']*HARTREE:8.4f}"
          f" {r['abramov']*HARTREE:8.4f} {r['binding']*HARTREE:8.4f}")
print(f"  N-N 1.10 A: -V/2 = {n2_estimate*HARTREE:.2f} eV,"
      f" MP2 D = {n2_binding*HARTREE:.2f} eV")

# Laplacian and kinetic density against finite differences and -phi lap phi/2
water = results["(H2O)2 2.90"]
h = 0.01
shifts = np.vstack([np.zeros(3), np.eye(3) * h, -np.eye(3) * h])
ao = water["mol"].eval_gto("GTOval_sph", water["point"] + shifts)
rho_points = np.einsum("pi,ij,pj->p", ao, water["dm"], ao)
lap_fd = (rho_points[1:].sum() - 6 * rho_points[0]) / h**2
ao_lap = (ao[1:].sum(axis=0) - 6 * ao[0]) / h**2
kin_fd = -0.5 * ao[0] @ water["dm"] @ ao_lap + lap_fd / 4
assert abs(lap_fd / water["lap"] - 1) < 5e-3      # O(h^2) differences
assert abs(kin_fd / water["kin"] - 1) < 5e-3

# Near equilibrium: G_A within 35 percent, energy within a factor 2.5
near = ["(HF)2 2.75", "(H2O)2 2.90", "H3N..HF 2.65"]
near_errors = []
for name in near:
    r = results[name]
    near_errors.append(abs(abramov(r["rho"], r["lap"]) / r["kin"] - 1))
    assert near_errors[-1] < 0.35
    for kind in ("orbital", "abramov"):
        assert 1 / 2.5 < r[kind] / r["binding"] < 2.5
assert max(bond_errors.values()) > max(near_errors)
print(f"Largest |G_A/G - 1|: near-equilibrium H bonds"
      f" {100*max(near_errors):.1f} %")
print(f"  N2, CO, F2, LiF {100*max(bond_errors.values()):.1f} %")

# Compression, stretching, repulsion and a covalent bond
short, middle = results["(HF)2 2.00"], results["(HF)2 2.75"]
assert short["binding"] < middle["binding"]
assert short["orbital"] > middle["orbital"]
assert short["abramov"] > middle["abramov"]
inner, outer = results["(HF)2 3.50"], results["(HF)2 5.00"]
powers = {key: np.log(inner[key] / outer[key]) / np.log(5.0 / 3.5)
          for key in ("binding", "orbital", "abramov")}
assert powers["orbital"] > 1.5 * powers["binding"]
assert powers["abramov"] > 1.5 * powers["binding"]
assert outer["abramov"] < 0.3 * outer["binding"]
print("(HF)2, mean power of 1/R from 3.5 to 5 A (no units):")
print(f"  D {powers['binding']:.2f}, -V/2 {powers['orbital']:.2f},"
      f" -V_A/2 {powers['abramov']:.2f}")
contact = results["HF..FH 2.60"]
assert contact["binding"] < 0 < min(contact["orbital"], contact["abramov"])
assert n2_estimate > 2 * n2_binding > 0

# Basis sensitivity of the density at one hydrogen bond
mol = build(HF_DONOR + hf_acceptor(2.75), "def2-tzvp")
_, rho, lap, kin = bond_point(mol, run_scf(mol).make_rdm1(), 1, 2)
assert abs(kin / middle["kin"] - 1) < 0.15
print("(HF)2 2.75 A in def2-TZVP, columns as in the BCP tables")
print_fields("(HF)2 2.75", rho, lap, kin)
print(f"  -V/2 = {-virial(kin, lap)/2*HARTREE:.4f} eV")
print("PASS")
```

Output:

```
1 hartree = 27.2114 eV; 1 bohr = 0.52918 A
1 a.u. energy density = 183.63 eV/A^3
Espinosa factor bohr^3/2 = 0.07409 A^3
cF = 2.8712 (a.u.)
Fermi gas, q = 0.1 kF: Laplacian coeff. 0.16664 (1/6 = 0.16667)
  gradient coeff. 0.013907 (1/72 = 0.013889)
Closed-shell model: kappa*R, overlap, G_A/G, V_A/V (no units)
    4.0  1.893e-01   0.951   0.903
    6.0  4.710e-02   0.978   0.937
    8.0  1.018e-02   1.025   1.098
   12.0  3.748e-04   1.113   1.677
   20.0  3.181e-07   1.200   3.000
   40.0  2.440e-15   1.267   6.333
BCP: rho (1/A^3), lap (1/A^5), G and G_A (eV/A^3)
  H-H 0.75 A       1.7450   -25.848    -0.000    22.511
  H-H full CI      1.7330   -24.481     1.882    23.612
  N-N 1.10 A       4.8132   -71.181   112.890   209.804
  C-O 1.15 A       3.2519    18.751   198.222   179.975
  F-F 1.40 A       2.0838     7.273    49.616    83.615
  Li-F 1.55 A      0.5432    18.704    32.610    31.665
Complexes, heavy-atom distance in A; columns as above
  (HF)2 2.00       1.2356     9.731    44.177    43.486
  (HF)2 2.50       0.2814     5.586     9.794     9.738
  (HF)2 2.75       0.1427     2.901     4.431     4.537
  (HF)2 3.50       0.0218     0.360     0.525     0.494
  (HF)2 5.00       0.0005     0.008     0.009     0.011
  (H2O)2 2.90      0.1524     2.336     3.748     3.918
  H3N..HF 2.65     0.2928     3.773     7.122     7.617
  Cl-..H2O 3.15    0.1567     1.801     2.941     3.284
  HF..FH 2.60      0.0655     1.326     2.266     1.917
Estimates -V/2 (orbital), -V_A/2 (Abramov), MP2 binding D (eV)
  (HF)2 2.00       5.1727   5.0705  -1.5069
  (HF)2 2.50       0.6628   0.6546   0.0895
  (HF)2 2.75       0.2470   0.2628   0.1667
  (HF)2 3.50       0.0270   0.0224   0.1000
  (HF)2 5.00       0.0002   0.0004   0.0256
  (H2O)2 2.90      0.2256   0.2509   0.1848
  H3N..HF 2.65     0.5229   0.5962   0.4729
  Cl-..H2O 3.15    0.1817   0.2324   0.5598
  HF..FH 2.60      0.1487   0.0969  -0.0667
  N-N 1.10 A: -V/2 = 26.78 eV, MP2 D = 9.99 eV
Largest |G_A/G - 1|: near-equilibrium H bonds 6.9 %
  N2, CO, F2, LiF 85.8 %
(HF)2, mean power of 1/R from 3.5 to 5 A (no units):
  D 3.82, -V/2 14.02, -V_A/2 11.23
(HF)2 2.75 A in def2-TZVP, columns as in the BCP tables
  (HF)2 2.75       0.1508     2.695     4.597     4.358
  -V/2 = 0.3008 eV
PASS
```
